\section*{Coupling strength for 99 percent peak reflection from a Bragg grating}

\section*{Problem}

A single-mode waveguide has a weak periodic modulation of its effective index over the length $0<z<L$,
\[
n(z)=n_0+\Delta n\cos(2\beta_0z),\qquad \beta_0=\frac{\pi}{\Lambda},
\]
where $\Lambda$ is the period and $\Delta n>0$ is the amplitude of the modulation, half of its peak-to-peak change. Outside this length the same waveguide continues with index $n_0$. Light of one polarization enters from the left, none enters from the right, and there is no loss.

\begin{enumerate}
\item[(a)] Derive the equations that couple the forward and backward waves, and identify the coupling coefficient $\kappa$.
\item[(b)] Find the power reflectance and show at which detuning it is largest.
\item[(c)] What product $\kappa L$ gives a peak reflectance of 99 percent?
\item[(d)] Find the length of such a grating in a GaN waveguide with $\lambda=405$ nm (vacuum wavelength), $n_0=2.5$ and $\Delta n=0.02$.
\item[(e)] How does a power loss $\alpha=5\ \mathrm{cm^{-1}}$ change the answer? Estimate also the effects of a cleaved rear facet, heating, a period error and the other polarization.
\end{enumerate}

\section*{Solution}

\subsection*{(a) Coupled waves}

The time factor is $e^{-i\omega t}$. In atomic units the vacuum wavenumber is $k_0=\omega/c$, with $c\approx137.036$. In the effective-index description the mode amplitude obeys
\begin{equation}
E''+k_0^2n^2(z)E=0. \label{wave}
\end{equation}
Write the field as two counter-propagating waves with slowly varying amplitudes,
\[
E=A(z)e^{i\beta_0z}+B(z)e^{-i\beta_0z}.
\]
Dropping $A''$ and $B''$, which are small beside $\beta_0A'$ and $\beta_0B'$, gives
\[
E''\approx(2i\beta_0A'-\beta_0^2A)e^{i\beta_0z}
+(-2i\beta_0B'-\beta_0^2B)e^{-i\beta_0z}.
\]
To first order in $\Delta n$,
\[
n^2\approx n_0^2+n_0\Delta n\left(e^{2i\beta_0z}+e^{-2i\beta_0z}\right).
\]
The factor $e^{2i\beta_0z}$ turns the backward wave into a forward one, and $e^{-2i\beta_0z}$ does the reverse. The remaining products vary as $e^{\pm3i\beta_0z}$. They match neither wave and average out over a few periods, so they are dropped. Collecting the coefficients of $e^{i\beta_0z}$ and $e^{-i\beta_0z}$ gives
\begin{align*}
2i\beta_0A'+(k_0^2n_0^2-\beta_0^2)A+k_0^2n_0\Delta n\,B&=0,\\
-2i\beta_0B'+(k_0^2n_0^2-\beta_0^2)B+k_0^2n_0\Delta n\,A&=0.
\end{align*}
Define the detuning $\delta=n_0k_0-\beta_0$. Near the Bragg condition $n_0k_0\approx\beta_0$, so
\[
k_0^2n_0^2-\beta_0^2=(n_0k_0-\beta_0)(n_0k_0+\beta_0)\approx2\beta_0\delta,
\qquad
\frac{k_0^2n_0\Delta n}{2\beta_0}\approx\frac{k_0\Delta n}{2}.
\]
Dividing the first equation by $2i\beta_0$ and the second by $-2i\beta_0$, and using $1/i=-i$, we obtain
\begin{equation}
A'=i\delta A+i\kappa B,\qquad B'=-i\delta B-i\kappa A,\qquad
\kappa=\frac{k_0\Delta n}{2}=\frac{\pi\Delta n}{\lambda}. \label{cmt}
\end{equation}
Thus $\kappa$ is the rate per unit length at which one field amplitude feeds the other.

\subsection*{(b) Reflectance and its peak}

Differentiate the first equation of (\ref{cmt}) and insert the second:
\[
A''=i\delta A'+i\kappa(-i\delta B-i\kappa A)
=i\delta A'+\delta\kappa B+\kappa^2A.
\]
The first equation also gives $\kappa B=-iA'-\delta A$. The terms in $A'$ then cancel, leaving
\[
A''=s^2A,\qquad s^2=\kappa^2-\delta^2.
\]
Exchanging $A$ and $B$ while reversing the signs of $\delta$ and $\kappa$ leaves (\ref{cmt}) unchanged, so $B''=s^2B$ as well.

No light enters from the right, so $B(L)=0$ and $B=b\sinh s(L-z)$. The second equation of (\ref{cmt}) then gives
\[
A=\frac{i}{\kappa}(B'+i\delta B)
=-\frac{ib}{\kappa}\left[s\cosh s(L-z)-i\delta\sinh s(L-z)\right].
\]
The amplitude reflection coefficient is therefore
\begin{equation}
r=\frac{B(0)}{A(0)}=\frac{i\kappa\sinh sL}{s\cosh sL-i\delta\sinh sL}. \label{r}
\end{equation}
Both waves belong to the same mode, so the power reflectance is $R=|r|^2$. For real $s$, use $\cosh^2=1+\sinh^2$ and $s^2+\delta^2=\kappa^2$:
\begin{equation}
R=\frac{\kappa^2\sinh^2sL}{s^2+\kappa^2\sinh^2sL},
\qquad
\frac1R=1+\left(\frac{s}{\kappa\sinh sL}\right)^2. \label{R}
\end{equation}

Now vary $\delta$ with $\kappa$ and $L$ fixed. The series $\sinh x/x=1+x^2/6+\cdots$ has positive coefficients, so $x/\sinh x$ falls as $x>0$ grows. For $|\delta|<\kappa$ the smallest $1/R$ thus belongs to the largest $s$, which is $s=\kappa$ at $\delta=0$. At $|\delta|=\kappa$ the ratio $s/\sinh sL$ tends to $1/L$, which is larger than its value at $\delta=0$.

For $|\delta|>\kappa$ put $s=iq$ with $q^2=\delta^2-\kappa^2$. The same steps give
\begin{equation}
\frac1R=1+\left(\frac{q}{\kappa\sin qL}\right)^2, \label{outside}
\end{equation}
with $R=0$ where the sine vanishes. Since $|q/\sin qL|\ge1/L>\kappa/\sinh\kappa L$, no side lobe reaches the value at the centre. The peak is at $\delta=0$, where
\begin{equation}
R_{\rm peak}=\tanh^2\kappa L. \label{peak}
\end{equation}

For $\kappa L\ll1$ this is $(\kappa L)^2$: the small reflections from all periods add in phase, and the amplitude grows with length. In a strong grating the forward wave is depleted on the way. At the peak $|A|^2\propto\cosh^2\kappa(L-z)$, so well before the far end the field falls by a factor $e$ over each distance $1/\kappa$. Further periods then receive little light to reflect.

\subsection*{(c) The required product}

Let $x=\kappa L$ and $y=\sqrt R$. From
\[
y=\tanh x=\frac{e^{2x}-1}{e^{2x}+1}
\]
it follows that $e^{2x}(1-y)=1+y$, and hence
\[
x=\frac12\ln\frac{1+y}{1-y}=\frac12\ln\frac{(1+y)^2}{1-R}.
\]
The last form multiplies numerator and denominator by $1+y$. Its denominator is $1-R$, which is known exactly here, so it avoids the loss of digits from subtracting a rounded $y$ from 1. For $R=0.99$, $y=0.994987$ and
\begin{equation}
\kappa L=\frac12\ln\frac{(1.994987)^2}{0.01}
=\frac12\ln 398.0=2.993\approx2.99. \label{answer}
\end{equation}
The square root matters: $\operatorname{artanh}0.99=2.647$ would give $R=0.980$.

A quick estimate follows from the transmitted fraction,
\[
1-R=\frac1{\cosh^2\kappa L}\approx4e^{-2\kappa L},
\qquad
\kappa L\approx\frac12\ln\frac4{1-R}=2.996.
\]
In this strong-grating limit, cutting the transmission tenfold costs an added $\frac12\ln10=1.151$ in $\kappa L$. A peak of 99.9 percent needs $\kappa L=4.147$, whereas 50 percent needs 0.881.

\subsection*{(d) Length of the GaN grating}

The index and modulation are rough model values for violet light. The photon energy, 3.06 eV, lies below the GaN band gap of roughly 3.4 eV. The Bragg condition $n_0k_0=\pi/\Lambda$ gives
\[
\Lambda=\frac{\lambda}{2n_0}=\frac{405}{5}=81.0\ \mathrm{nm}.
\]
The coupling coefficient and length are
\begin{align*}
\kappa&=\frac{\pi(0.02)}{405\ \mathrm{nm}}\times10^7\ \frac{\mathrm{nm}}{\mathrm{cm}}
=1551\ \mathrm{cm^{-1}},\\
L&=\frac{2.993}{1551\ \mathrm{cm^{-1}}}\times10^7\ \frac{\mathrm{nm}}{\mathrm{cm}}
\approx1.93\times10^4\ \mathrm{nm}=1.93\times10^5\ \text{\AA}.
\end{align*}
This is 238.2 periods. Rounding up to 239 gives $\kappa L=3.003$ and $R=0.9902$.

The approximations in (a) were tested by solving (\ref{wave}) for these 239 periods, each cut into 200 thin uniform layers. At the Bragg wavelength this also gives $R=0.9902$. In a scan over $|\delta|\le3\kappa$ in steps of $0.05\kappa$, with $n_0$ held constant, the highest reflectance falls at $\delta=0$ to within the step; the exact maximum lies near $\delta\approx0.004\kappa$, with the same $R$ to four digits. The largest difference in $R$ from the coupled-wave spectrum is about 0.007.

\subsection*{(e) Loss and other departures from the ideal}

\paragraph{Loss.} Take the loss to be uniform along the guide. Without coupling, a power loss $\alpha$ makes each amplitude decay at the rate $\alpha/2$ along its own direction. This replaces $\delta$ by $i\alpha/2$ in (\ref{cmt}) at the Bragg wavelength. With $g=\alpha/2$ and $s^2=\kappa^2+g^2$, equation (\ref{r}) becomes
\begin{equation}
|r|=\frac{\kappa}{s\coth sL+g}. \label{loss}
\end{equation}
As $L$ grows, $\coth sL$ falls towards 1 and $|r|$ rises towards $r_\infty=\kappa/(s+g)$. Because $(s+g)(s-g)=\kappa^2$, also $r_\infty=(s-g)/\kappa$. Subtracting,
\[
\frac1{r_\infty}-r_\infty=\frac{(s+g)-(s-g)}{\kappa}=\frac{\alpha}{\kappa}.
\]
A finite grating can therefore reach the target $R$ only if
\[
\alpha<\kappa\frac{1-R}{\sqrt R}=15.6\ \mathrm{cm^{-1}},
\]
where the number is for the present $\kappa$ and $R=0.99$. The assumed loss is below this limit, but it lowers the reflectance of the 239 periods to 0.9870. To restore 99 percent, solve (\ref{loss}) for the length. Here $g/\kappa=0.00161$, and $s\approx\kappa$ to about one part in a million, so
\[
\coth\kappa L\approx\frac1{\sqrt{0.99}}-0.00161=1.00343,
\qquad \kappa L\approx3.19.
\]
This takes 254 periods instead of 239.

\paragraph{Rear facet.} Suppose the guide ends in air behind the lossless grating. Treated roughly as a plane interface, the facet has amplitude reflection $\rho=(2.5-1)/(2.5+1)=0.429$. Summing the round trips between grating and facet gives
\[
1-R_{\rm tot}=\frac{(1-R)(1-\rho^2)}{|1-\sqrt R\,\rho e^{i\phi}|^2},
\]
where $\phi$ is the round-trip phase, including that of the grating reflection. Depending on $\phi$, the total reflectance lies between 0.976 and 0.996. In the worst phase the gap between grating and facet acts as a resonant cavity and lets more light out.

\paragraph{Detuning.} The following estimates take each effect alone, for 239 lossless periods at fixed wavelength. An index change $\Delta n_T$ gives
\[
\frac{\delta}{\kappa}=\frac{k_0\Delta n_T}{k_0\Delta n/2}=\frac{2\Delta n_T}{\Delta n}.
\]
With a rough $10^{-4}$ per K, the index change from heating by 20 K gives $\delta/\kappa=0.20$ and $R=0.9894$. Thermal expansion of the period is left out here; a rough $5.6\times10^{-6}$ per K would raise $\delta/\kappa$ to about 0.23 and lower $R$ to about 0.9891. A period too long by 0.1 nm gives $\delta/\kappa=0.31$ and $R=0.9882$. If the other polarization has an index different by an assumed 0.04 but the same $\kappa$, then $\delta/\kappa=4$. Equation (\ref{outside}) with $|\sin qL|\le1$ gives $R\le\kappa^2/\delta^2=0.0625$. Within the coupled-wave equations this is an upper bound for any length. With these assumed values the grating is a strong mirror for only one polarization at this wavelength.

\paragraph{Limits of the result.} The loss condition found above also sets a smallest usable coupling coefficient. For $\alpha=5\ \mathrm{cm^{-1}}$ and $R=0.99$ it requires
\[
\kappa>\frac{\alpha\sqrt R}{1-R}=\frac{5(0.995)}{0.01}\approx500\ \mathrm{cm^{-1}}.
\]
A weaker grating with this loss spread uniformly along the guide cannot reach 99 percent at any length. The bound does not hold if the loss itself varies with the grating period, because the standing wave may then avoid or favour the lossy parts. For $\kappa=300\ \mathrm{cm^{-1}}$ and a loss $\alpha[1+\cos(2\beta_0z+\varphi)]$ with the same mean, a very long grating at the Bragg wavelength reflects between about 0.975 and 0.992, depending on $\varphi$. The value $\kappa L=2.99$ is thus the requirement for a weakly modulated, uniform, lossless grating without other reflections. Among the departures estimated here, the rear facet can lower the reflectance most for the chosen polarization. The numerical values are collected in the output below.

\section*{Calculated quantities}
\begin{verbatim}
Target peak reflectance: 0.99
Square root of target: 0.994987
Required kappa*L, formula: 2.9932
Required kappa*L, root search: 2.9932
Required kappa*L, exponential estimate: 2.9957
artanh(R), square root forgotten: 2.6467
Reflectance at that wrong value: 0.9801
Added kappa*L per tenfold less transmission: 1.1513
kappa*L for R = 0.5: 0.8814
kappa*L for R = 0.9: 1.8184
kappa*L for R = 0.999: 4.1468
Speed of light: 137.036 atomic units
Vacuum wavelength: 405 nm
Photon energy: 3.0613 eV
Mean effective index n0: 2.50
Index modulation amplitude dn: 0.020
Grating period: 81.00 nm
Coupling coefficient: 1551.4 1/cm
Required length: 19294 nm = 192936 angstrom
Required periods before rounding: 238.19
Whole periods used: 239
Length of whole periods: 19359 nm
kappa*L with whole periods: 3.0034
Peak R, tanh formula, whole periods: 0.99020
R at Bragg wavelength, full wave equation: 0.99020
Scanned peak position, delta/kappa: 0.00 in size
Largest R difference over spectrum: 0.0074
Assumed power loss: 5.0 1/cm
R with loss, coupled modes: 0.98703
R with loss, full wave equation: 0.98701
Largest loss allowing target: 15.59 1/cm
kappa*L for target with assumed loss: 3.1857
Whole periods for target with loss: 254
Facet amplitude reflection: 0.4286
R with rear facet, worst phase: 0.9757
R with rear facet, best phase: 0.9961
Assumed index change with temperature: 1.0e-04 1/K
Assumed temperature rise: 20 K
Heating detuning, delta/kappa: 0.200
R after heating: 0.98938
Assumed period error: 0.1 nm
Period-error detuning, delta/kappa: 0.308
R with period error: 0.98821
Assumed polarization index difference: 0.04
Polarization detuning, delta/kappa: 4.00
Upper bound on R, other polarization, same kappa: 0.0625
\end{verbatim}
